# Interior Bethe-Salpeter Excitons by Contour-Integral Filtering: verification in Python

```python
"""Contour-integral filtering of Bethe-Salpeter excitons in an energy window.

Result under test: with K = [[A,B],[B,A]] > 0, S = diag(1,-1), H = S K, the
Gauss-Legendre rule on a half circle gives a rational filter rho_q(H).
Subspace iteration with m vectors converges for exciton j by the factor
|rho_(m+1)/rho_j| per step, the values being ordered by decreasing |rho|.
Symbols: A, B resonant and coupling blocks; x = (energy - centre)/half-width;
q number of nodes on the half circle; N number of excitons in the window.
Energies are in hartree. Model: Hartree-Fock energies, static RPA screening.
"""
import numpy as np
from scipy import linalg as la
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo
from pyscf.tdscf.rhf import get_ab

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# ---------- Bethe-Salpeter matrices of formaldehyde ----------
atoms = [("C", (0, 0, 0)), ("O", (0, 0, 1.20)),
         ("H", (0, 0.94, -0.58)), ("H", (0, -0.94, -0.58))]
mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
nmo = mf.mo_coeff.shape[1]
nocc = mol.nelectron // 2
nvir = nmo - nocc
npair = nocc * nvir
eri = ao2mo.kernel(mol, mf.mo_coeff, compact=False).reshape([nmo] * 4)
o, v = slice(0, nocc), slice(nocc, nmo)
gaps = (mf.mo_energy[None, v] - mf.mo_energy[o, None]).ravel()
v_ovov = eri[o, v, o, v].reshape(npair, npair)
v_oovv = eri[o, o, v, v]
oo_ov = eri[o, o, o, v].reshape(nocc**2, npair)
ov_vv = eri[o, v, v, v].reshape(npair, nvir**2)
screen = 4 * np.linalg.inv(np.diag(gaps) + 4 * v_ovov)
w_ovov = v_ovov - v_ovov @ screen @ v_ovov
w_oovv = v_oovv - (oo_ov @ screen @ ov_vv).reshape(nocc, nocc, nvir, nvir)
# screened interaction must solve W = v + v chi0 W, chi0 = -4/gap
dyson = w_ovov - v_ovov + v_ovov @ ((4 / gaps)[:, None] * w_ovov)
assert np.abs(dyson).max() < 1e-10


def blocks(direct_oovv, direct_ovov):
    """Singlet A and B for a given direct electron-hole interaction."""
    a = np.diag(gaps) + 2 * v_ovov
    a = a - direct_oovv.transpose(0, 2, 1, 3).reshape(npair, npair)
    d4 = direct_ovov.reshape(nocc, nvir, nocc, nvir)
    b = 2 * v_ovov - d4.transpose(0, 3, 2, 1).reshape(npair, npair)
    return a, b


a_bare, b_bare = blocks(v_oovv, v_ovov)
a_ref, b_ref = get_ab(mf)
assert np.abs(a_bare - a_ref.reshape(npair, npair)).max() < 1e-7
assert np.abs(b_bare - b_ref.reshape(npair, npair)).max() < 1e-7
A, B = blocks(w_oovv, w_ovov)
A, B = (A + A.T) / 2, (B + B.T) / 2
K = np.block([[A, B], [B, A]])
sign = np.r_[np.ones(npair), -np.ones(npair)]
S = np.diag(sign)
H = sign[:, None] * K
dim = 2 * npair
k_min = la.eigvalsh(K)[0]
assert k_min > 0

# ---------- dense reference, K-orthonormal eigenvectors ----------
L = la.cholesky(K, lower=True)
lam, U = la.eigh(L.T @ S @ L)
V = la.solve_triangular(L.T, U, lower=False)
assert np.abs(lam + lam[::-1]).max() < 1e-9
omega2 = np.sort(la.eigvals((A - B) @ (A + B)).real)
assert np.abs(np.sqrt(omega2) - lam[npair:]).max() < 1e-7
assert np.abs(H @ V - V * lam).max() < 1e-9


# ---------- the scalar filter ----------
def nodes(q):
    t, w = np.polynomial.legendre.leggauss(q)
    return np.exp(0.5j * np.pi * (1 + t)), w


def half_circle_sum(x, q):
    """Gauss sum over the upper half circle, before the real part."""
    u, w = nodes(q)
    x = np.asarray(x, float)
    return 0.5 * np.sum(w / (1 - x[..., None] / u), axis=-1)


def rho(x, q):
    return half_circle_sum(x, q).real


def pole_term(x, q):
    """Leading complex Gauss error (sum minus integral) for x > 1."""
    t0 = -1 - 2j * np.log(x) / np.pi
    zeta = t0 + np.sqrt(t0 - 1) * np.sqrt(t0 + 1)
    return -2j * zeta ** (-(2 * q + 1))


for x, exact in [(0.5, 1), (-0.8, 1), (1.3, 0), (-2.0, 0)]:
    def contour(th, x=x):
        z = np.exp(1j * th)
        return (1j * z / (z - x) / (2j * np.pi)).real
    assert abs(quad(contour, 0, 2 * np.pi, limit=200)[0] - exact) < 1e-7
    assert abs(rho(x, 60) - exact) < 1e-6
xs = np.linspace(0.01, 0.999, 500)
for q in (2, 8):
    assert np.allclose(rho(xs, q) + rho(1 / xs, q), 1, atol=1e-12)
    assert np.allclose(rho(xs, q), rho(-xs, q), atol=1e-12)
    assert abs(rho(1.0, q) - 0.5) < 1e-12
    assert rho(xs, q).min() > 0.5 and np.abs(rho(1 / xs, q)).max() < 0.5
# The real filter oscillates, so the order of the correction is tested on
# the complex error, whose relative miss should fall about as 1/q.
pole_miss = {}
for x in (1.2, 1.5, 2.0):
    integral = -1j / np.pi * np.log((x + 1) / (x - 1))
    for q in (8, 16):
        term = pole_term(x, q)
        error = half_circle_sum(x, q) - integral
        pole_miss[x, q] = abs(error / term - 1)
        assert abs(rho(x, q) - term.real) < 0.1 * abs(term)
    assert pole_miss[x, 8] < 0.1
    assert pole_miss[x, 16] < 0.6 * pole_miss[x, 8]


def rho_equal_angles(x, q):
    u = np.exp(1j * np.pi * (np.arange(q) + 0.5) / q)
    return np.mean((1 / (1 - x / u)).real)


for x in (0.7, 1.1, 1.6):
    assert abs(rho_equal_angles(x, 8) - 1 / (1 + x**16)) < 1e-12

# ---------- window and exciton count from inertia ----------
e_low, e_high = 0.60, 0.80
centre, half = (e_low + e_high) / 2, (e_high - e_low) / 2


def count_below(omega):
    d = la.ldl(K - omega * S)[1]
    return int(np.sum(la.eigvalsh(d) < 0))


n_low, n_high = count_below(e_low), count_below(e_high)
N = n_high - n_low
inside = (lam > e_low) & (lam < e_high)
exact_window = lam[inside]
assert N == inside.sum() and N >= 4


# ---------- the matrix filter and Rayleigh-Ritz ----------
def make_filter(q):
    u, w = nodes(q)
    factors = [la.lu_factor((centre + half * z) * S - K) for z in u]

    def apply(Y):
        SY = (sign[:, None] * Y).astype(complex)
        out = np.zeros(Y.shape)
        for z, wt, lu in zip(u, w, factors):
            out += 0.5 * wt * (half * z * la.lu_solve(lu, SY)).real
        return out
    return apply


def ritz(Y):
    Q = la.qr(Y, mode="economic")[0]
    KQ = K @ Q
    mu, C = la.eigh(KQ.T @ (sign[:, None] * KQ), Q.T @ KQ)
    X = Q @ C
    R = H @ X - X * mu
    res = np.sqrt(np.maximum(np.sum(R * (K @ R), axis=0), 0))
    return mu, X, R, res


def distances(Y, targets):
    """K-norm distance of K-normalised targets from span(Y)."""
    Q = la.qr(Y, mode="economic")[0]
    KQ = K @ Q
    D = targets - Q @ la.solve(Q.T @ KQ, KQ.T @ targets, assume_a="pos")
    return np.sqrt(np.maximum(np.sum(D * (K @ D), axis=0), 0))


q_main = 8
filter_main = make_filter(q_main)
x_all = (lam - centre) / half
rho_main = rho(x_all, q_main)
assert np.abs(filter_main(V) - V * rho_main).max() < 1e-9

m_main = int(np.ceil(1.5 * N))
ordered = np.sort(np.abs(rho_main))[::-1]
factor_main = ordered[m_main] / np.abs(rho_main[inside]).min()
X = rng.normal(size=(dim, m_main))
history = []
for step in range(1, 21):
    mu, X, R, res = ritz(filter_main(X))
    in_win = (mu > e_low) & (mu < e_high)
    accepted = in_win & (res < 1e-9)
    e_err = np.abs(mu[:, None] - exact_window[None, :]).min(axis=0).max()
    d_max = distances(X, V[:, inside]).max()
    history.append((step, in_win.sum(), accepted.sum(), d_max, e_err))
    if accepted.sum() == N:
        break
assert accepted.sum() == N
found = mu[accepted]
R_acc = R[:, accepted]
block_res = np.sqrt(max(la.eigvalsh(R_acc.T @ K @ R_acc)[-1], 0))
final_error = np.abs(found - exact_window).max()
assert final_error < block_res + 1e-10
edge_margin = min(found[0] - e_low, e_high - found[-1])
assert edge_margin > block_res

# too small a subspace must stall
m_small = N - 2
X = rng.normal(size=(dim, m_small))
for _ in range(12):
    mu_s, X, _, res_s = ritz(filter_main(X))
best_small = res_s.min()
assert best_small > 1e-7

# ---------- convergence factor against subspace size ----------
q_weak = 2
P = make_filter(q_weak)(np.eye(dim))
rho_weak = rho(x_all, q_weak)
order = np.argsort(-np.abs(rho_weak))
r_sorted = np.abs(rho_weak[order])
V_sorted, lam_sorted = V[:, order], lam[order]
assert inside[order[:N]].all()


def measured_factor(m, starts=10):
    """Mean late-stage factor; also tests the bound at every step."""
    logs = []
    for _ in range(starts):
        Y = rng.normal(size=(dim, m))
        C = V_sorted.T @ (K @ Y)
        G = la.solve(C[:m].T, C[m:].T).T
        g_norm = np.linalg.norm(G[:, :N], axis=0)
        d = []
        for k in range(1, 401):
            Y = la.qr(P @ Y, mode="economic")[0]
            dist = distances(Y, V_sorted[:, :N])
            bound = (r_sorted[m] / r_sorted[:N]) ** k * g_norm
            assert np.all(dist <= bound * (1 + 1e-6) + 1e-10)
            d.append(dist.max())
            if d[-1] < 1e-9:
                break
        last = len(d) - 1
        mid = last // 2
        logs.append(np.log(d[last] / d[mid]) / (last - mid))
    return np.exp(np.mean(logs))


table = []
for m in (N + 2, N + 6, N + 12, N + 24):
    predicted = r_sorted[m] / r_sorted[:N].min()
    measured = measured_factor(m)
    table.append((m, predicted, measured))
    assert 0.7 < measured / predicted < 1.2

# Ritz energies respond quadratically to the subspace error
m = N + 6
E = 3e-5 * rng.normal(size=(dim - m, m))
basis = V_sorted[:, :m] + V_sorted[:, m:] @ E
KB = K @ basis
mu_test = la.eigh(KB.T @ (sign[:, None] * KB), basis.T @ KB,
                  eigvals_only=True)
shift = np.sum(E**2 * (lam_sorted[m:, None] - lam_sorted[None, :m]), axis=0)
rank = np.argsort(lam_sorted[:m])
actual_shift = mu_test - lam_sorted[:m][rank]
ritz_miss = np.abs(actual_shift - shift[rank]).max() / np.abs(shift).max()
assert ritz_miss < 1e-2

# ---------- output ----------
print("Formaldehyde, 6-31G*, coordinates in angstrom:")
for name, pos in atoms:
    print(f"  {name} {pos[0]:.2f} {pos[1]:.2f} {pos[2]:.2f}")
print(f"occupied, virtual orbitals: {nocc}, {nvir}; dimension of H: {dim}")
print(f"smallest eigenvalue of K: {k_min:.4f} hartree")
print(f"lowest exciton: {lam[npair]:.4f}, highest: {lam[-1]:.3f} hartree")
print(f"window: {e_low:.2f} to {e_high:.2f} hartree")
print(f"inertia counts at edges: {n_low}, {n_high}; N = {N}")
print("x, Gauss filter q=8, pole estimate, equal-angle filter q=8:")
for x in (1.1, 1.2, 1.5, 2.0):
    print(f"  {x:.1f} {rho(x, 8): .3e} {pole_term(x, 8).real: .3e}"
          f" {rho_equal_angles(x, 8): .3e}")
print("relative miss of complex pole term at x=1.2, q=8 and 16: "
      f"{pole_miss[1.2, 8]:.4f}, {pole_miss[1.2, 16]:.4f}")
print(f"smallest filter value inside, q=8: {rho_main[inside].min():.4f}")
print("largest |filter| on negative energies, q=8: "
      f"{np.abs(rho_main[lam < 0]).max():.2e}")
print(f"main run: q = {q_main}, m = {m_main}, "
      f"predicted worst factor = {factor_main:.2e}")
print("step, Ritz in window, accepted, max distance (K-norm),"
      " max energy error (hartree):")
for row in history[:10]:
    print("  %d %d %d %.2e %.2e" % row)
print(f"block residual: {block_res:.1e} hartree; "
      f"edge margin: {edge_margin:.5f} hartree")
print(f"final error against dense solution: {final_error:.1e} hartree")
print("excitons found, hartree (eV):")
for i in range(0, N, 3):
    print("  " + "  ".join(f"{e:.6f} ({e * HARTREE_EV:.3f})"
                           for e in found[i:i + 3]))
print(f"m = {m_small}, 12 steps: smallest residual {best_small:.1e} hartree")
print("weak filter q=2: m, predicted factor, measured factor:")
for row in table:
    print("  %d %.4f %.4f" % row)
print(f"relative miss of quadratic Ritz shift: {ritz_miss:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Formaldehyde, 6-31G*, coordinates in angstrom:
  C 0.00 0.00 0.00
  O 0.00 0.00 1.20
  H 0.00 0.94 -0.58
  H 0.00 -0.94 -0.58
occupied, virtual orbitals: 8, 24; dimension of H: 384
smallest eigenvalue of K: 0.2245 hartree
lowest exciton: 0.2391, highest: 23.433 hartree
window: 0.60 to 0.80 hartree
inertia counts at edges: 9, 17; N = 8
x, Gauss filter q=8, pole estimate, equal-angle filter q=8:
  1.1 -2.320e-02 -2.541e-02  1.787e-01
  1.2 -3.065e-03 -3.016e-03  5.131e-02
  1.5  2.435e-04  2.481e-04  1.520e-03
  2.0 -1.648e-05 -1.702e-05  1.526e-05
relative miss of complex pole term at x=1.2, q=8 and 16: 0.0571, 0.0312
smallest filter value inside, q=8: 0.9991
largest |filter| on negative energies, q=8: 6.48e-10
main run: q = 8, m = 12, predicted worst factor = 2.54e-05
step, Ritz in window, accepted, max distance (K-norm), max energy error (hartree):
  1 8 0 2.14e-05 7.68e-11
  2 8 8 5.41e-10 1.14e-14
block residual: 1.5e-10 hartree; edge margin: 0.01615 hartree
final error against dense solution: 1.1e-14 hartree
excitons found, hartree (eV):
  0.616148 (16.766)  0.642356 (17.479)  0.667567 (18.165)
  0.710537 (19.335)  0.727487 (19.796)  0.737829 (20.077)
  0.776837 (21.139)  0.779326 (21.207)
m = 6, 12 steps: smallest residual 1.9e-03 hartree
weak filter q=2: m, predicted factor, measured factor:
  10 0.1016 0.0989
  14 0.0211 0.0206
  20 0.0194 0.0183
  32 0.0107 0.0104
relative miss of quadratic Ritz shift: 5.6e-05
ALL CHECKS PASSED
```
